**Two-thirds rule for the first stable island**

In a large closed two-dimensional system, the first thermodynamically stable island holds λ = 2/3 of the excess adatoms, at Δ = (3/4)√(3/2). Here the excess is counted from the saturated gas, and Δ is the cost of leaving it all in the gas divided by the edge cost of an island holding it all. The program asserts the jump, the metastable onset and the barrier by direct search on a grid of λ, and asserts that two islands do not beat one on a grid of shares. It also tests the edge cost on an explicit Wulff polygon and the quadratic gas cost against binomial weights. A cluster gas summed by recursion forms one large island, with fraction 0.644 at 4×10⁵ cells; a saddle-point evaluation rises to 0.6666 at 10¹⁵ cells. For a 10 µm closed square with rough Ag(111)-like values at 700 K, the output gives an excess of about 12,200 atoms and an island of about 8,100. The barrier of 174 kT shows that this equilibrium jump would not occur spontaneously, and the border estimate shows that an ordinary terrace is not closed.

## Numerical verification

```python
"""
Result under test: in a large closed 2D system near coexistence, the island
that first has the lowest free energy holds 2/3 of the excess adatoms.

Reduced free energy: Phi(lam) = sqrt(lam) + Delta*(1-lam)**2
  lam    fraction of the excess held by the island
  Delta  gas cost of the whole excess / edge cost of an island holding it all
Excess is counted from the saturated gas at coexistence.
Independent road: a gas of clusters of every size n, with statistical weight
exp(-b*sqrt(n)) per unit area at coexistence, at fixed total atom number.
Example: closed square of an Ag(111)-like surface; lengths nm, energies eV.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp, j0, j1, y0, y1

LAM_C = 2 / 3
DELTA_C = 0.75 * np.sqrt(1.5)
DELTA_META = 3 * np.sqrt(3) / 8


def phi(lam, delta):
    return np.sqrt(lam) + delta * (1 - lam) ** 2


def bisect(condition, low, high, steps=45):
    """Smallest argument for which a monotone condition becomes true."""
    for _ in range(steps):
        mid = 0.5 * (low + high)
        if condition(mid):
            high = mid
        else:
            low = mid
    return high


# ---- reduced free energy: direct search on a grid ----
grid = np.linspace(0, 1, 100001)
delta_jump = bisect(lambda d: np.argmin(phi(grid, d)) > 0, 0.3, 2.0)
lam_jump = grid[np.argmin(phi(grid, delta_jump))]
assert abs(delta_jump - DELTA_C) < 1e-6
assert abs(lam_jump - LAM_C) < 1e-3

delta_meta = bisect(lambda d: np.diff(phi(grid, d)).min() < 0, 0.3, 2.0)
lam_meta = grid[np.argmin(np.diff(phi(grid, delta_meta)))]
assert abs(delta_meta - DELTA_META) < 1e-6
assert abs(lam_meta - 1 / 3) < 1e-3

root_nucleus = (np.sqrt(2) - np.sqrt(2 / 3)) / 2
lam_nucleus = root_nucleus ** 2
barrier_reduced = phi(lam_nucleus, DELTA_C) - DELTA_C
below = grid[grid < LAM_C]
profile = phi(below, DELTA_C) - DELTA_C
assert abs(profile.max() - barrier_reduced) < 1e-7
assert abs(below[np.argmax(profile)] - lam_nucleus) < 1e-3

# ---- two islands never beat one ----
part = np.linspace(0, 1, 201)
first, second = np.meshgrid(part, part, indexing="ij")
for delta in (0.5, 0.8, 0.95, 1.3, 3.0):
    cost = (np.sqrt(first) + np.sqrt(second)
            + delta * (1 - first - second) ** 2)
    cost[first + second > 1 + 1e-12] = np.inf
    i, j = np.unravel_index(np.argmin(cost), cost.shape)
    assert min(i, j) == 0

# ---- edge cost of the Wulff shape, sixfold anisotropic line tension ----
ANISO = 0.02


def tension(angle):
    return 1 + ANISO * np.cos(6 * angle)


def tension_slope(angle):
    return -6 * ANISO * np.sin(6 * angle)


angles = np.linspace(0, 2 * np.pi, 20001)
g_val, g_der = tension(angles), tension_slope(angles)
xs = g_val * np.cos(angles) - g_der * np.sin(angles)
ys = g_val * np.sin(angles) + g_der * np.cos(angles)
polygon_area = 0.5 * np.sum(xs[:-1] * ys[1:] - xs[1:] * ys[:-1])
normals = 0.5 * (angles[1:] + angles[:-1])
edge_cost = np.sum(tension(normals) * np.hypot(np.diff(xs), np.diff(ys)))
w_polygon = edge_cost / np.sqrt(polygon_area)
wulff_area = np.pi * np.mean(g_val[:-1] ** 2 - g_der[:-1] ** 2)
w_formula = 2 * np.sqrt(wulff_area)
assert abs(w_polygon / w_formula - 1) < 1e-5
w_circle = 2 * np.sqrt(np.pi)
w_hexagon = 6 / np.sqrt(1.5 * np.sqrt(3)) * tension(np.pi / 6)
assert w_formula < w_circle and w_formula < w_hexagon

# ---- quadratic gas cost against exact binomial weights ----
sites_t, theta_t, extra_t = 10 ** 6, 0.02, 200


def log_binomial_weight(number):
    return (gammaln(sites_t + 1) - gammaln(number + 1)
            - gammaln(sites_t - number + 1) + number * np.log(theta_t)
            + (sites_t - number) * np.log1p(-theta_t))


mean_t = sites_t * theta_t
gas_exact = log_binomial_weight(mean_t) - log_binomial_weight(mean_t + extra_t)
gas_quadratic = extra_t ** 2 / (2 * sites_t * theta_t * (1 - theta_t))
# the cubic term is of relative size extra/(3*mean), about 0.3 percent
assert abs(gas_exact / gas_quadratic - 1) < 0.01

# ---- cluster gas: exact canonical partition function by recursion ----
B_EDGE = 4.0
AREA_EXACT = 4e5
TOP = 5000
sizes = np.arange(1, TOP + 1)
weights = np.exp(-B_EDGE * np.sqrt(sizes))
rho_sat = np.sum(sizes * weights)
chi_sat = np.sum(sizes ** 2 * weights)
excess_pred = (2 * DELTA_C * chi_sat * AREA_EXACT * B_EDGE) ** (2 / 3)
n_total_max = int(rho_sat * AREA_EXACT + 1.3 * excess_pred)

z = np.zeros(n_total_max + 1)
log_z = np.zeros(n_total_max + 1)
z[0] = 1.0
shift = 0.0
size_weight = sizes * weights
for total in range(1, n_total_max + 1):
    m = min(total, TOP)
    z[total] = AREA_EXACT / total * np.dot(size_weight[:m],
                                           z[total - m:total][::-1])
    log_z[total] = np.log(z[total]) + shift
    if z[total] > 1e100:
        z[:total + 1] *= 1e-100
        z[z < 1e-250] = 0.0
        shift += 100 * np.log(10)


def large_islands(total):
    """Mean number of large islands, and excess fraction in the likeliest."""
    excess = total - rho_sat * AREA_EXACT
    n = np.arange(int(0.25 * excess), int(1.2 * excess))
    mean_number = np.exp(np.log(AREA_EXACT) - B_EDGE * np.sqrt(n)
                         + log_z[total - n] - log_z[total])
    return mean_number.sum(), n[np.argmax(mean_number)] / excess


low = int(rho_sat * AREA_EXACT + 0.8 * excess_pred)
high = n_total_max
islands_low = large_islands(low)[0]
islands_high = large_islands(high)[0]
assert islands_low < 0.01
assert abs(islands_high - 1) < 1e-3      # one large island on average
while high - low > 1:
    middle = (low + high) // 2
    if large_islands(middle)[0] > 0.5:
        high = middle
    else:
        low = middle
lam_recursion = large_islands(high)[1]
excess_recursion = high - rho_sat * AREA_EXACT

# ---- the same cluster gas for huge areas, by saddle point ----
ns = np.arange(1, 151)
qs = np.exp(-B_EDGE * np.sqrt(ns))


def coexisting_fraction(area):
    """Island's excess fraction when island and no island are equally likely."""
    def gas_excess(u):
        return area * np.sum(ns * qs * np.expm1(u * ns))

    def variance(u):
        return area * np.sum(ns ** 2 * qs * np.exp(u * ns))

    def log_gas(u):
        return (area * np.sum(qs * (np.expm1(u * ns) - u * ns))
                - u * gas_excess(u) - 0.5 * np.log(2 * np.pi * variance(u)))

    def log_ratio(u):
        n = (B_EDGE / (2 * u)) ** 2
        excess = n + gas_excess(u)
        u_gas = brentq(lambda t: gas_excess(t) - excess, u, 6 * u,
                       xtol=1e-18, rtol=1e-14)
        curvature = 1 / variance(u) - B_EDGE / (4 * n ** 1.5)
        return (np.log(area) - B_EDGE * np.sqrt(n) + log_gas(u)
                - log_gas(u_gas) + 0.5 * np.log(2 * np.pi / curvature))

    u_scale = (B_EDGE ** 2 / (8 * area * chi_sat)) ** (1 / 3)
    u = brentq(log_ratio, 0.85 * u_scale, 1.35 * u_scale,
               xtol=1e-18, rtol=1e-13)
    n = (B_EDGE / (2 * u)) ** 2
    return n / (n + gas_excess(u))


areas = [AREA_EXACT, 1e8, 1e11, 1e15]
fractions = [coexisting_fraction(area) for area in areas]
assert abs(fractions[0] - lam_recursion) < 0.01
errors = np.abs(np.array(fractions) - LAM_C)
assert np.all(np.diff(errors) < 0) and errors[-1] < 1e-3

# ---- worked example: rough typical inputs, Ag(111)-like surface ----
temperature = 700.0          # K
spacing = 0.289              # nm
side = 1.0e4                 # nm
gamma = 0.7                  # eV/nm
e_adatom = 0.6               # eV, adatom formation
e_vacancy = 0.7              # eV, surface vacancy formation
e_diffusion = 0.1            # eV
e_desorption = 2.2           # eV
attempt = 1e13               # 1/s

kt = k_joule * temperature / e_charge
site_area = np.sqrt(3) / 2 * spacing ** 2
sites = side ** 2 / site_area
theta0 = 1 / (1 + np.exp(e_adatom / kt))
gas_atoms = theta0 * sites
edge = 2 * gamma * np.sqrt(np.pi * site_area) / kt
excess_c = (2 * DELTA_C * gas_atoms * (1 - theta0) * edge
            / np.sqrt(1 - theta0)) ** (2 / 3)
island_atoms = LAM_C * excess_c / (1 - theta0)
radius = np.sqrt(island_atoms * site_area / np.pi)
super_before = excess_c / gas_atoms
super_after = (1 - LAM_C) * excess_c / gas_atoms
gibbs_thomson = gamma * site_area / (radius * kt)
assert abs(super_after / gibbs_thomson - 1) < 1e-3
edge_scale_ev = edge * np.sqrt(excess_c / (1 - theta0)) * kt
barrier_ev = barrier_reduced * edge_scale_ev
excess_meta = excess_c * (DELTA_META / DELTA_C) ** (2 / 3)


def gas_cost(theta):
    """Ideal lattice gas, per site in kT, above the common tangent."""
    return (theta * np.log(theta / theta0)
            + (1 - theta) * (np.log1p(-theta) - np.log1p(-theta0)))


def finite_system(excess, positional):
    total = gas_atoms + excess
    n = np.arange(int(0.3 * excess), int(0.98 * excess))
    cost = (edge * np.sqrt(n)
            + (sites - n) * gas_cost((total - n) / (sites - n))
            - sites * gas_cost(total / sites))
    best = n[np.argmin(cost)]
    value = -logsumexp(-cost) - np.log(sites) if positional else cost.min()
    return value, best * (1 - theta0) / excess


finite = []
for positional in (False, True):
    excess_f = brentq(lambda x: finite_system(x, positional)[0],
                      0.8 * excess_c, 1.3 * excess_c)
    finite.append((excess_f, finite_system(excess_f, positional)[1]))
assert all(abs(item[1] - LAM_C) < 0.05 for item in finite)

aniso_shift = (w_formula / w_circle) ** (2 / 3) - 1
vacancy_ratio = 1 / (1 + np.exp(e_vacancy / kt)) / theta0
vacancy_shift = (1 + vacancy_ratio) ** (2 / 3) - 1

# gas-island exchange: slowest diffusion mode of a disc of equal area with an
# absorbing island at its centre and a reflecting outer border
diffusion = 0.25 * attempt * spacing ** 2 * np.exp(-e_diffusion / kt)
outer = side / np.sqrt(np.pi)
q_mode = brentq(lambda q: j0(q * radius) * y1(q * outer)
                - y0(q * radius) * j1(q * outer), 1e-3 / outer, 2 / outer)
exchange_time = 1 / (diffusion * q_mode ** 2)
exchange_log = outer ** 2 * (np.log(outer / radius) - 0.75) / (2 * diffusion)
assert abs(exchange_log / exchange_time - 1) < 0.05
# border barrier at which loss through four edges takes the same time
k_leak = q_mode / np.sqrt(2)
edge_barrier = -kt * np.log(spacing * k_leak * np.tan(k_leak * side / 2))
adatom_life = np.exp(e_desorption / kt) / attempt
desorption_time = adatom_life * excess_c / gas_atoms

print("REDUCED FREE ENERGY (dimensionless)")
print(f"Delta at jump, minimized / formula: {delta_jump:.5f} / {DELTA_C:.5f}")
print(f"island fraction at jump, minimized: {lam_jump:.4f}")
print(f"Delta at metastable onset: {delta_meta:.5f}")
print(f"island fraction at metastable onset: {lam_meta:.4f}")
print(f"critical-nucleus fraction at jump: {lam_nucleus:.4f}")
print(f"reduced barrier at jump: {barrier_reduced:.4f}")
print("CLUSTER GAS (areas in unit cells)")
print(f"edge parameter b: {B_EDGE:.1f}")
print(f"saturated density, variance per area: {rho_sat:.5f}, {chi_sat:.5f}")
print(f"recursion area: {AREA_EXACT:.0e}")
print(f"excess at equal probability, recursion: {excess_recursion:.0f} atoms")
print(f"excess at jump, limiting formula: {excess_pred:.0f} atoms")
print(f"island fraction, recursion: {lam_recursion:.4f}")
print(f"mean number of large islands, low excess: {islands_low:.1e}")
print(f"mean number of large islands, high excess: {islands_high:.6f}")
for area, fraction in zip(areas, fractions):
    print(f"island fraction, saddle point, area {area:.0e}: {fraction:.5f}")
print("EXAMPLE INPUTS (rough, Ag(111)-like)")
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"side: {side:.0f} nm; atom spacing: {spacing:.3f} nm")
print(f"line tension: {gamma:.2f} eV/nm")
print(f"adatom, vacancy formation: {e_adatom:.2f}, {e_vacancy:.2f} eV")
print(f"diffusion, desorption: {e_diffusion:.2f}, {e_desorption:.2f} eV")
print(f"attempt rate: {attempt:.0e} 1/s")
print("EXAMPLE RESULTS")
print(f"area per site: {site_area:.5f} nm2; sites: {sites:.4e}")
print(f"saturated coverage: {theta0:.4e}; gas atoms: {gas_atoms:.0f}")
print(f"edge cost constant: {edge:.3f} kT per sqrt(atom)")
print(f"excess at jump: {excess_c:.0f} atoms")
print(f"island: {island_atoms:.0f} atoms, radius {radius:.2f} nm")
print(f"supersaturation before jump: {100 * super_before:.2f} %")
print(f"supersaturation after jump: {100 * super_after:.2f} %")
print(f"excess at metastable onset: {excess_meta:.0f} atoms")
print(f"barrier at jump: {barrier_ev:.2f} eV = {barrier_ev / kt:.0f} kT")
print("NEGLECTED EFFECTS")
print(f"full gas law: excess {finite[0][0]:.0f}, fraction {finite[0][1]:.4f}")
print(f"plus position entropy: {finite[1][0]:.0f}, {finite[1][1]:.4f}")
print(f"anisotropy amplitude: {100 * ANISO:.0f} %")
print(f"anisotropy shift of excess: {100 * aniso_shift:.2f} %")
print(f"vacancy/adatom density ratio: {vacancy_ratio:.3f}")
print(f"vacancy shift of excess: {100 * vacancy_shift:.1f} %")
print(f"diffusion coefficient: {diffusion:.2e} nm2/s")
print(f"gas-island exchange time: {exchange_time:.2e} s")
print(f"time to desorb the excess: {desorption_time:.2e} s")
print(f"border barrier for equal leak time: {edge_barrier:.3f} eV")
print(f"island diameter / side: {2 * radius / side:.5f}")
print("all good")
```

Running it gives:

```
REDUCED FREE ENERGY (dimensionless)
Delta at jump, minimized / formula: 0.91856 / 0.91856
island fraction at jump, minimized: 0.6667
Delta at metastable onset: 0.64952
island fraction at metastable onset: 0.3333
critical-nucleus fraction at jump: 0.0893
reduced barrier at jump: 0.1421
CLUSTER GAS (areas in unit cells)
edge parameter b: 4.0
saturated density, variance per area: 0.03098, 0.05522
recursion area: 4e+05
excess at equal probability, recursion: 3006 atoms
excess at jump, limiting formula: 2976 atoms
island fraction, recursion: 0.6437
mean number of large islands, low excess: 7.8e-14
mean number of large islands, high excess: 1.000000
island fraction, saddle point, area 4e+05: 0.64291
island fraction, saddle point, area 1e+08: 0.66059
island fraction, saddle point, area 1e+11: 0.66568
island fraction, saddle point, area 1e+15: 0.66660
EXAMPLE INPUTS (rough, Ag(111)-like)
temperature: 700 K; kT: 0.06032 eV
side: 10000 nm; atom spacing: 0.289 nm
line tension: 0.70 eV/nm
adatom, vacancy formation: 0.60, 0.70 eV
diffusion, desorption: 0.10, 2.20 eV
attempt rate: 1e+13 1/s
EXAMPLE RESULTS
area per site: 0.07233 nm2; sites: 1.3825e+09
saturated coverage: 4.7882e-05; gas atoms: 66198
edge cost constant: 11.064 kT per sqrt(atom)
excess at jump: 12187 atoms
island: 8125 atoms, radius 13.68 nm
supersaturation before jump: 18.41 %
supersaturation after jump: 6.14 %
excess at metastable onset: 9673 atoms
barrier at jump: 10.47 eV = 174 kT
NEGLECTED EFFECTS
full gas law: excess 12729, fraction 0.6818
plus position entropy: 12487, 0.6693
anisotropy amplitude: 2 %
anisotropy shift of excess: -0.23 %
vacancy/adatom density ratio: 0.191
vacancy shift of excess: 12.3 %
diffusion coefficient: 3.98e+10 nm2/s
gas-island exchange time: 2.12e-03 s
time to desorb the excess: 1.27e+02 s
border barrier for equal leak time: 0.701 eV
island diameter / side: 0.00274
all good
```
